# Image corrections for a charged defect near a Si/SiO2 interface: test program

```python
"""Image correction for a Gaussian charge near a Si/SiO2 interface.

Result under test: E_corr = E_iso - E_per, where both energies follow from
  -(eps u')' + eps k^2 u = g(z),   w(k) = integral g u dz,
  E_per = q^2/(2 eps0 L^2) sum_K exp(-K^2 sigma^2) w_per(K),
  E_iso = q^2/(4 pi eps0) integral k exp(-k^2 sigma^2) w_iso(k) dk.
q: charge (+e); sigma: Gaussian standard deviation; L: lateral cell side;
Lz: cell height; z0: charge position; eps(z): relative permittivity;
g: normalized 1D Gaussian; eps0: vacuum permittivity.
The K=0 source contains the uniform background and its potential has zero
cell average. The isolated reference has one interface and open ends.
Lengths are in angstrom and energies in eV.
"""
import numpy as np
from scipy.constants import e, epsilon_0
from scipy.special import erf, erfc

COUPLING = e / epsilon_0 * 1e10       # e^2/eps0 in eV angstrom
COULOMB = COUPLING / (4 * np.pi)     # e^2/(4 pi eps0) in eV angstrom
EPS_SI, EPS_OX = 12.0, 4.0
SIDE, HEIGHT = 20.0, 40.0
SIGMA, WIDTH, SITE = 1.0, 1.0, 5.0
STEP = 0.05
CUTOFF = 4.5                        # largest k times sigma


def grid(height, step):
    return -height / 2 + step * np.arange(int(round(height / step)))


def single_interface(width):
    return lambda z: (0.5 * (EPS_SI + EPS_OX)
                      - 0.5 * (EPS_SI - EPS_OX) * erf(z / width))


def two_interfaces(width, height):
    half = height / 2
    def profile(z):
        shape = (-erf(z / width) + erf((z - half) / width)
                 + erf((z + half) / width))
        return 0.5 * (EPS_SI + EPS_OX) + 0.5 * (EPS_SI - EPS_OX) * shape
    return profile


def uniform(value):
    return lambda z: np.full_like(z, value)


def gaussian(z, center, sigma):
    return (np.exp(-(z - center)**2 / (2 * sigma**2))
            / (np.sqrt(2 * np.pi) * sigma))


def tridiagonal(diagonal, off, rhs):
    """Solve many symmetric tridiagonal systems, one per column."""
    pivot, x = diagonal.copy(), rhs.copy()
    for i in range(1, len(x)):
        factor = off[i - 1] / pivot[i - 1]
        pivot[i] -= factor * off[i - 1]
        x[i] -= factor * x[i - 1]
    x[-1] /= pivot[-1]
    for i in range(len(x) - 2, -1, -1):
        x[i] = (x[i] - off[i] * x[i + 1]) / pivot[i]
    return x


def self_response(k, z, profile, center, sigma, periodic):
    """Return w(k) for nonzero lateral wave numbers."""
    h = z[1] - z[0]
    left, right = profile(z - h / 2), profile(z + h / 2)
    g = gaussian(z, center, sigma)
    total = (left + right)[:, None]
    diagonal = total / h**2 + 0.5 * total * k**2
    off = -right[:-1] / h**2
    rhs = np.repeat(g[:, None], len(k), axis=1)
    if periodic:
        corner = -left[0] / h**2
        gamma = -diagonal[0]
        diagonal[0] -= gamma
        diagonal[-1] -= corner**2 / gamma
        edge = np.zeros_like(rhs)
        edge[0], edge[-1] = gamma, corner
        y = tridiagonal(diagonal, off, rhs)
        v = tridiagonal(diagonal, off, edge)
        u = y - v * ((y[0] + corner * y[-1] / gamma)
                     / (1 + v[0] + corner * v[-1] / gamma))
    else:
        s = (k * h)**2
        decay = 1 + s / 2 - np.sqrt(s + s**2 / 4)
        diagonal[0] -= left[0] * decay / h**2
        diagonal[-1] -= right[-1] * decay / h**2
        u = tridiagonal(diagonal, off, rhs)
    return h * np.sum(g[:, None] * u, axis=0)


def planar_response(z, profile, center, sigma):
    """Periodic K=0 response with uniform background and zero mean."""
    h = z[1] - z[0]
    eps_face = profile(z + h / 2)
    source = gaussian(z, center, sigma)
    flux = -h * np.cumsum(source - source.mean())
    flux -= np.sum(flux / eps_face) / np.sum(1 / eps_face)
    u = np.r_[0.0, np.cumsum(h * flux / eps_face)[:-1]]
    return u - u.mean()


def periodic_energy(side, z, profile, center, sigma):
    h = z[1] - z[0]
    limit = CUTOFF / sigma * side / (2 * np.pi)
    m = np.arange(-int(limit), int(limit) + 1)
    squares, counts = np.unique(m[:, None]**2 + m[None, :]**2,
                                return_counts=True)
    keep = (squares > 0) & (squares <= limit**2)
    k = 2 * np.pi * np.sqrt(squares[keep]) / side
    w = self_response(k, z, profile, center, sigma, True)
    u0 = planar_response(z, profile, center, sigma)
    w0 = h * np.sum(gaussian(z, center, sigma) * u0)
    lateral = np.sum(counts[keep] * np.exp(-(k * sigma)**2) * w)
    return COUPLING / (2 * side**2) * (w0 + lateral)


def isolated_energy(z, profile, center, sigma):
    x, weight = np.polynomial.legendre.leggauss(80)
    k_max = CUTOFF / sigma
    k, weight = 0.5 * k_max * (x + 1), 0.5 * k_max * weight
    w = self_response(k, z, profile, center, sigma, False)
    return COULOMB * np.sum(weight * k * np.exp(-(k * sigma)**2) * w)


def energy_3d(center):
    """Solve the full 3D periodic equation by Fourier conjugate gradients."""
    nx, nz = 27, 81
    x = -SIDE / 2 + SIDE * np.arange(nx) / nx
    z = -HEIGHT / 2 + HEIGHT * np.arange(nz) / nz
    eps = two_interfaces(WIDTH, HEIGHT)(z)[None, None, :]
    gx = gaussian(x, 0.0, SIGMA)
    rho = (gx[:, None, None] * gx[None, :, None]
           * gaussian(z, center, SIGMA)[None, None, :])
    kx = 2 * np.pi * np.fft.fftfreq(nx, SIDE / nx)
    kz = 2 * np.pi * np.fft.fftfreq(nz, HEIGHT / nz)
    waves = (kx[:, None, None], kx[None, :, None], kz[None, None, :])
    k2 = sum(k**2 for k in waves)
    inverse = np.zeros_like(k2)
    inverse[k2 > 0] = 1 / k2[k2 > 0]

    def operator(u):
        uk = np.fft.fftn(u)
        result = np.zeros_like(uk)
        for k in waves:
            field = np.fft.ifftn(1j * k * uk).real
            result -= 1j * k * np.fft.fftn(eps * field)
        return np.fft.ifftn(result).real

    def precondition(r):
        return np.fft.ifftn(inverse * np.fft.fftn(r)).real

    residual = rho - rho.mean()
    start = np.linalg.norm(residual)
    u = np.zeros_like(rho)
    y = precondition(residual)
    direction = y.copy()
    product = np.sum(residual * y)
    for _ in range(100):
        ad = operator(direction)
        length = product / np.sum(direction * ad)
        u += length * direction
        residual -= length * ad
        if np.linalg.norm(residual) < 1e-9 * start:
            break
        y = precondition(residual)
        new_product = np.sum(residual * y)
        direction = y + new_product / product * direction
        product = new_product
    assert np.linalg.norm(residual) < 1e-9 * start
    u -= u.mean()
    volume_element = SIDE**2 * HEIGHT / (nx * nx * nz)
    return 0.5 * COUPLING * volume_element * np.sum(rho * u)


def madelung_constant():
    """Positive constant of a unit cubic cell from an Ewald sum."""
    eta = 2.0
    n = np.arange(-6, 7)
    r2 = (n[:, None, None]**2 + n[None, :, None]**2
          + n[None, None, :]**2).ravel()
    r2 = r2[r2 > 0]
    r, g2 = np.sqrt(r2), 4 * np.pi**2 * r2
    potential = (np.sum(erfc(eta * r) / r)
                 + 4 * np.pi * np.sum(np.exp(-g2 / (4 * eta**2)) / g2)
                 - 2 * eta / np.sqrt(np.pi) - np.pi / eta**2)
    return -potential


z = grid(HEIGHT, STEP)
cell_profile = two_interfaces(WIDTH, HEIGHT)
open_profile = single_interface(WIDTH)

print(f"Permittivity Si, SiO2: {EPS_SI:.1f}, {EPS_OX:.1f} (no unit)")
print(f"Cell side, height: {SIDE:.1f}, {HEIGHT:.1f} angstrom")
print(f"Gaussian sigma, interface width: {SIGMA:.1f}, {WIDTH:.1f} angstrom")
print(f"Grid spacing: {STEP:.3f} angstrom; charge: +1 e")
print("Sites: z0 < 0 in Si, z0 > 0 in SiO2")
results = {}
for center in (-10.0, -SITE, SITE, 10.0):
    per = periodic_energy(SIDE, z, cell_profile, center, SIGMA)
    iso = isolated_energy(z, open_profile, center, SIGMA)
    results[center] = (per, iso, iso - per)
    print(f"z0={center:+.1f} angstrom: E_per={per:.5f}, "
          f"E_iso={iso:.5f}, E_corr={iso-per:+.5f} eV")
per, iso, correction = results[SITE]
print(f"Main correction: {correction:+.5f} eV = {correction*e:+.4e} J")

# Full three-dimensional equation against the layer decomposition.
full = energy_3d(SITE)
print(f"3D periodic energy at main site: {full:.5f} eV")
assert abs(full - per) < 1e-4

# Sharp-interface isolated energies against the method of images.
sharp_open = single_interface(1e-6)
for center, eps_here, eps_other in ((SITE, EPS_OX, EPS_SI),
                                    (-SITE, EPS_SI, EPS_OX)):
    numeric = isolated_energy(z, sharp_open, center, SIGMA)
    own = COULOMB / (2 * np.sqrt(np.pi) * eps_here * SIGMA)
    kappa = (eps_here - eps_other) / (eps_here + eps_other)
    image = COULOMB * kappa / (4 * eps_here * abs(center))
    print(f"Sharp, z0={center:+.1f} angstrom: self={own:.5f}, "
          f"image={image:+.5f}, solved total={numeric:.5f} eV")
    assert abs(numeric - own - image) < 5e-5
    if center == SITE:
        sharp_iso = numeric
sharp_per = periodic_energy(SIDE, z, two_interfaces(1e-6, HEIGHT),
                            SITE, SIGMA)
print(f"Main site, sharp-interface E_corr: {sharp_iso-sharp_per:+.5f} eV")

# Uniform cubic cell against the Ewald result for a finite Gaussian.
alpha = madelung_constant()
z_cube = grid(SIDE, STEP)
medium = uniform(EPS_OX)
cubic = (isolated_energy(z_cube, medium, 0.0, SIGMA)
         - periodic_energy(SIDE, z_cube, medium, 0.0, SIGMA))
ewald = (COULOMB * alpha / (2 * EPS_OX * SIDE)
         - COUPLING * SIGMA**2 / (2 * EPS_OX * SIDE**3))
print(f"Cubic Madelung constant: {alpha:.6f} (no unit)")
print(f"Uniform cubic oxide E_corr: solved={cubic:.5f}, "
      f"Ewald={ewald:.5f} eV")
assert abs(cubic - ewald) < 2e-5

# Uniform-permittivity estimates in the interface cell.
for name, value in (("Si", EPS_SI), ("SiO2", EPS_OX)):
    medium = uniform(value)
    estimate = (isolated_energy(z, medium, SITE, SIGMA)
                - periodic_energy(SIDE, z, medium, SITE, SIGMA))
    print(f"Same cell, uniform {name} permittivity: "
          f"E_corr={estimate:+.5f} eV")

# Enlarged periodic cells against the separately solved open problem.
coarse = 0.1
scales = np.arange(1, 6)
energies = []
for scale in scales:
    height = HEIGHT * scale
    energies.append(periodic_energy(SIDE * scale, grid(height, coarse),
                                   two_interfaces(WIDTH, height),
                                   SITE, SIGMA))
    print(f"Cell scale {scale}: E_per={energies[-1]:.5f} eV")
powers = np.vander(1 / scales, increasing=True)
extrapolated = np.linalg.solve(powers, np.array(energies))[0]
coarse_iso = isolated_energy(grid(HEIGHT, coarse), open_profile,
                             SITE, SIGMA)
print(f"Infinite-cell extrapolation: {extrapolated:.5f} eV")
print(f"Open solution on same spacing: {coarse_iso:.5f} eV")
assert abs(extrapolated - coarse_iso) < 2e-4
grid_change = coarse_iso - energies[0] - correction
print(f"E_corr change, spacing 0.1 vs 0.05 angstrom: {grid_change:+.1e} eV")
assert abs(grid_change) < 1e-4

# Alignment between a narrow actual charge and the wider model charge.
narrow = 0.6
actual = (isolated_energy(z, open_profile, SITE, narrow)
          - periodic_energy(SIDE, z, cell_profile, SITE, narrow))
difference = (planar_response(z, cell_profile, SITE, narrow)
              - planar_response(z, cell_profile, SITE, SIGMA))
far = np.argmin(abs(z + 10.0))
plateau = COUPLING / SIDE**2 * difference[far]
formula = (COUPLING * (narrow**2 - SIGMA**2)
           / (2 * EPS_OX * SIDE**2 * HEIGHT))
print(f"Actual charge width in alignment test: {narrow:.1f} angstrom")
print(f"Far potential offset C: {plateau*1e3:+.4f} mV")
print(f"Actual E_corr: {actual:+.6f} eV")
print(f"Model E_corr - qC: {correction-plateau:+.6f} eV")
assert abs(plateau - formula) < 1e-5
assert abs(actual - (correction - plateau)) < 1e-5

print("all good")
```

Running it gives:

```
Permittivity Si, SiO2: 12.0, 4.0 (no unit)
Cell side, height: 20.0, 40.0 angstrom
Gaussian sigma, interface width: 1.0, 1.0 angstrom
Grid spacing: 0.050 angstrom; charge: +1 e
Sites: z0 < 0 in Si, z0 > 0 in SiO2
z0=-10.0 angstrom: E_per=0.29902, E_iso=0.35341, E_corr=+0.05439 eV
z0=-5.0 angstrom: E_per=0.30786, E_iso=0.36837, E_corr=+0.06051 eV
z0=+5.0 angstrom: E_per=0.80407, E_iso=0.91743, E_corr=+0.11337 eV
z0=+10.0 angstrom: E_per=0.83541, E_iso=0.96883, E_corr=+0.13342 eV
Main correction: +0.11337 eV = +1.8164e-20 J
3D periodic energy at main site: 0.80404 eV
Sharp, z0=+5.0 angstrom: self=1.01552, image=-0.09000, solved total=0.92554 eV
Sharp, z0=-5.0 angstrom: self=0.33851, image=+0.03000, solved total=0.36851 eV
Main site, sharp-interface E_corr: +0.11411 eV
Cubic Madelung constant: 2.837297 (no unit)
Uniform cubic oxide E_corr: solved=0.25252, Ewald=0.25252 eV
Same cell, uniform Si permittivity: E_corr=+0.05370 eV
Same cell, uniform SiO2 permittivity: E_corr=+0.16111 eV
Cell scale 1: E_per=0.80413 eV
Cell scale 2: E_per=0.86770 eV
Cell scale 3: E_per=0.88665 eV
Cell scale 4: E_per=0.89539 eV
Cell scale 5: E_per=0.90035 eV
Infinite-cell extrapolation: 0.91747 eV
Open solution on same spacing: 0.91750 eV
E_corr change, spacing 0.1 vs 0.05 angstrom: -1.3e-06 eV
Actual charge width in alignment test: 0.6 angstrom
Far potential offset C: -0.9045 mV
Actual E_corr: +0.114274 eV
Model E_corr - qC: +0.114274 eV
all good
```
